# Lifshitz tail of a two-dimensional band with repulsive Poisson impurities: a numerical check

```python
"""Lifshitz tail of a two-dimensional parabolic band with Poisson impurities.

Result under test: E*ln N(E) -> -E_L = -pi*n*D*j^2 as E -> 0+, where
D = hbar^2/(2m), n = impurity density, j = first zero of J0, and N(E) is the
integrated density of states per area (one spin, one valley).
Impurity: u(r) = U0*(1-(r/A)^2)^2 for r < A, zero outside; u >= U1 for r < C.
Internal units: nm and eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import j0, j1, jn_zeros, k0, k1
from scipy.stats import binom

rng = np.random.default_rng(7)
MASS = 0.5
D = sc.hbar**2 / (2 * MASS * sc.m_e) / sc.e * 1e18
DENS = 0.1
A, U0 = 1.0, 0.5
C = 0.5 * A
U1 = U0 * (1 - (C / A)**2)**2
J = jn_zeros(0, 1)[0]
E_L = np.pi * DENS * D * J**2


def kinetic(N, h, end=2.0):
    """Kinetic matrix; end=2: Dirichlet nodes, end=1: Neumann cells."""
    main = np.full(N, 2.0)
    main[0] = main[-1] = end
    t = diags([-np.ones(N - 1), main, -np.ones(N - 1)], [-1, 0, 1])
    return D / h**2 * (kron(t, identity(N)) + kron(identity(N), t))


def levels(T, V, k=1, sigma=0.0):
    H = (T + diags(V.ravel())).tocsc()
    vals = eigsh(H, k=k, sigma=sigma, v0=np.ones(H.shape[0]),
                 return_eigenvectors=False)
    return np.sort(vals)


def poisson_centres(L):
    side = L + 2 * A
    return rng.uniform(-A, L + A, (rng.poisson(DENS * side**2), 2))


def potential(L, h, centres):
    N = int(round(L / h)) - 1
    x = h * np.arange(1, N + 1)
    V = np.zeros((N, N))
    for cx, cy in centres:
        sx = slice(*np.searchsorted(x, [cx - A, cx + A]))
        sy = slice(*np.searchsorted(x, [cy - A, cy + A]))
        r2 = (x[sx, None] - cx)**2 + (x[None, sy] - cy)**2
        V[sx, sy] += U0 * np.maximum(0, 1 - r2 / A**2)**2
    return N, V


print(f"mass = {MASS} m_e; D = {D:.5f} eV nm^2")
print(f"impurity density = {DENS*1e14:.1e} cm^-2")
print(f"impurity height = {U0} eV; radius = {A} nm")
print(f"Bessel zero j = {J:.6f}")
print(f"Lifshitz energy E_L = {E_L*1e3:.2f} meV = {E_L*sc.e:.4e} J")

# Ground energy of a hard disc from a radial finite-volume matrix.
nr, radius = 1000, 10.0
hr = radius / nr
r = (np.arange(nr) + 0.5) * hr
face = np.arange(nr + 1) * hr
main = (face[:-1] + face[1:]) / (r * hr**2)
main[-1] = (face[-2] + 2 * face[-1]) / (r[-1] * hr**2)
off = -face[1:-1] / (hr**2 * np.sqrt(r[:-1] * r[1:]))
disc = D * eigh_tridiagonal(main, off, select='i', select_range=(0, 0),
                           eigvals_only=True)[0]
assert abs(disc / (D * J**2 / radius**2) - 1) < 1e-4
print(f"hard disc, radius 10 nm: matrix {disc*1e3:.4f} meV, "
      f"formula {D*J**2/radius**2*1e3:.4f} meV")


# At equal area, a round finite well has the lowest ground energy.
def round_well(area, wall):
    rho = np.sqrt(area / np.pi)

    def mismatch(k):
        q = np.sqrt(wall / D - k * k)
        return (k * j1(k * rho) * k0(q * rho)
                - q * k1(q * rho) * j0(k * rho))
    top = min(J / rho, np.sqrt(wall / D) * (1 - 1e-9))
    k = brentq(mismatch, 1e-6, top)
    return D * k * k, k, np.sqrt(wall / D - k * k), rho


L, h, wall = 24.0, 0.3, 0.1
N = int(round(L / h)) - 1
x = h * np.arange(1, N + 1) - L / 2
X, Y = np.meshgrid(x, x, indexing='ij')
shapes = {
    "disc": X**2 + Y**2 < 4.0**2,
    "square": (abs(X) < 3.5) & (abs(Y) < 3.5),
    "ellipse": (X / 5.6)**2 + (Y / 2.8)**2 < 1,
    "rectangle": (abs(X) < 6.1) & (abs(Y) < 1.9),
    "two squares": (abs(abs(X) - 4) < 2.5) & (abs(Y) < 2.5)}
T = kinetic(N, h)
print("well shape: ground energy / round well of equal area (wall 100 meV)")
for name, mask in shapes.items():
    e = levels(T, np.where(mask, 0.0, wall))[0]
    ref, k, q, rho = round_well(mask.sum() * h * h, wall)
    if name == "disc":
        assert abs(e / ref - 1) < 0.015
    else:
        assert e > ref
    xstar = brentq(lambda z: j0(z) / j1(z) - k / q, 1e-3, J)
    assert xstar / k <= rho
    print(f"  {name}: {e/ref:.4f}")


# Energy of an occupied cell with its impurity in the worst place, a corner.
def cell_bound(ell):
    omega = np.pi * C**2 / 4
    return 1 / max(2 * ell**2 / (omega * U1),
                   ell**2 * (1 + 2 * ell**2 / omega) / (np.pi**2 * D))


for ell in (4.0, 8.0):
    nc = int(round(ell / 0.1))
    xc = (np.arange(nc) + 0.5) * 0.1
    Vc = U1 * (xc[:, None]**2 + xc[None, :]**2 < C**2)
    e = levels(kinetic(nc, 0.1, 1.0), Vc, sigma=-0.01)[0]
    assert e >= cell_bound(ell) > 0
    print(f"occupied cell {ell:.0f} nm: lowest {e*1e3:.4f} meV, "
          f"bound {cell_bound(ell)*1e3:.4f} meV")

# Localisation: levels in a large box against levels in overlapping boxes.
L, h, b = 24.0, 0.6, 6.0
N, V = potential(L, h, poisson_centres(L))
H = (kinetic(N, h) + diags(V.ravel())).toarray()
x = h * np.arange(1, N + 1)
whole = eigvalsh(H)
parts = []
for cx in np.arange(0, L + 1, b):
    for cy in np.arange(0, L + 1, b):
        inside = ((abs(x[:, None] - cx) < b - 1e-9)
                  & (abs(x[None, :] - cy) < b - 1e-9)).ravel()
        parts.append(eigvalsh(H[np.ix_(inside, inside)]))
parts = np.concatenate(parts)
shift = D * np.pi**2 / (2 * b**2)
for e in (0.02, 0.03, 0.05, 0.08, 0.15):
    assert np.sum(whole <= e) <= np.sum(parts <= e + shift)
print(f"localisation shift for b = 6 nm: {shift*1e3:.2f} meV")
print(f"levels below 50 meV: whole box {np.sum(whole <= 0.05)}, "
      f"bound {np.sum(parts <= 0.05 + shift)}")

# Exact binomial tail for empty cells against the union bound.
cells, mean_per_cell = 100, 1.5
for empty in range(20, 101, 5):
    exact = binom.logsf(empty - 1, cells, np.exp(-mean_per_cell))
    assert exact <= cells * np.log(2) - mean_per_cell * empty + 1e-9


# Explicit lower and upper bounds on N, as -E*ln(N)/E_L.
def two_bounds(R):
    E = D * J**2 / R**2
    low_n = -np.log(4 * R**2) - np.pi * DENS * (R + A)**2
    s = R / A
    half, eta = R * s**0.125, s**-0.25
    p = np.ceil(2 * half / (A * s**0.25))
    Vc = cell_bound(2 * half / p)
    Ep = E + D * np.pi**2 / (2 * half**2)
    assert eta * Vc > Ep
    k = np.sqrt(Ep / ((1 - eta) * D))
    q = np.sqrt((eta * Vc - Ep) / ((1 - eta) * D))
    xs = brentq(lambda z: j0(z) / j1(z) - k / q, 1e-3, J, xtol=1e-14)
    up_n = (np.log(Ep / (np.pi * D)) + p**2 * np.log(2)
            - DENS * np.pi * xs**2 / k**2)
    return -E * up_n / E_L, -E * low_n / E_L


print("-E ln N / E_L from the upper and lower bounds on N")
gaps = []
for R in (1e8, 1e12, 1e16):
    lo, hi = two_bounds(R)
    assert lo <= 1 + 1e-12 and hi >= 1 - 1e-12
    gaps.append(hi - lo)
    print(f"  R = {R:.0e} nm: {lo:.6f} to {hi:.6f}")
assert gaps[0] > gaps[1] > gaps[2] and gaps[2] < 0.01

# Voids in a random impurity gas: Poisson cost against the law at energy E1.
print("void radius nm; mean E1 meV; E1/hard disc; Poisson cost; cost/law")
cost_ratio, disc_ratio = [], []
for rho, samples in ((5.0, 8), (10.0, 8), (20.0, 5), (40.0, 2)):
    L = 2 * (rho + A) + 12
    found = []
    for sample in range(samples):
        pts = poisson_centres(L)
        pts = pts[np.hypot(*(pts - L / 2).T) > rho + A]
        N, V = potential(L, 0.5, pts)
        found.append(levels(kinetic(N, 0.5), V)[0])
        if rho == 10.0 and sample == 0:
            Nf, Vf = potential(L, 0.25, pts)
            fine = levels(kinetic(Nf, 0.25), Vf)[0]
            mesh_shift = fine / found[-1] - 1
    e = np.mean(found)
    cost = np.pi * DENS * (rho + A)**2
    disc_ratio.append(e / (D * J**2 / rho**2))
    cost_ratio.append(cost * e / E_L)
    print(f"  {rho:.0f}; {e*1e3:.3f}; {disc_ratio[-1]:.3f}; "
          f"{cost:.2f}; {cost_ratio[-1]:.3f}")
assert max(disc_ratio) < 1
assert np.all(np.diff(disc_ratio) > 0) and np.all(np.diff(cost_ratio) > 0)
assert cost_ratio[-1] > 0.8
assert abs(mesh_shift) < 0.03
print(f"mesh 0.5 to 0.25 nm: void energy shift {mesh_shift*100:.2f} %")

# Direct sampling of the integrated density of states at accessible energies.
L, samples = 30.0, 50
energies = np.array([0.015, 0.020, 0.025])
counts = []
for _ in range(samples):
    N, V = potential(L, 0.5, poisson_centres(L))
    ev = levels(kinetic(N, 0.5), V, k=14)
    assert ev[-1] > energies[-1]
    counts.append([np.sum(ev <= e) for e in energies])
counts = np.array(counts)
mean = counts.mean(axis=0) / L**2
error = counts.std(axis=0, ddof=1) / np.sqrt(samples) / L**2
print(f"sampled N ({samples} Dirichlet boxes, side {L:.0f} nm), cm^-2")
for e, m, s in zip(energies, mean, error):
    R = J * np.sqrt(D / e)
    tiles = np.floor(L / (2 * R))**2
    bound = tiles / L**2 * np.exp(-np.pi * DENS * (R + A)**2)
    if e == energies[-1]:
        assert m > 0 and m + 3 * s >= bound
    assert m <= e / (4 * np.pi * D)
    print(f"  {e*1e3:.0f} meV: {m*1e14:.2e} +- {s*1e14:.1e}; "
          f"void bound {bound*1e14:.1e}")

# Worked energy and the sizes of neglected effects.
E = 0.010
R = J * np.sqrt(D / E)
low = np.exp(-np.pi * DENS * (R + A)**2) / (4 * R**2)
print(f"example E = {E*1e3:.0f} meV: R = {R:.3f} nm, "
      f"E_L/E = {E_L/E:.3f}")
print(f"exp(-E_L/E) = {np.exp(-E_L/E):.3e}")
print(f"rigorous lower bound on N = {low*1e14:.3e} cm^-2")
print(f"energy for one e-fold of the law = {E**2/E_L*1e3:.3f} meV")
kB = sc.k / sc.e
print(f"thermal energy: 4 K {kB*4e3:.3f} meV, 300 K {kB*3e5:.2f} meV")
field = 1e-4
print(f"drain field {field*1e4:.0f} kV/cm: drop across void "
      f"{2*R*field*1e3:.2f} meV")
eps, distance = 4.0, 20.0
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps) * 1e9
drop = coul * (1 / (distance - R) - 1 / (distance + R))
print(f"charge at {distance:.0f} nm, permittivity {eps:.0f}: "
      f"drop {drop*1e3:.1f} meV")
print(f"Coulomb charging scale of void = {coul/R*1e3:.1f} meV")
split, gap = 0.003, 1.8
upper = np.exp(-E_L / (E - split) + E_L / E)
print(f"spin splitting {split*1e3:.0f} meV: upper/lower band "
      f"in the law = {upper:.2e}")
print(f"non-parabolicity E/gap, gap {gap} eV: {E/gap*100:.2f} %")
print(f"masses +10 % and -10 %: E_L changes by "
      f"{(1/np.sqrt(1.1*0.9)-1)*100:.2f} %")
carriers = 0.01
print(f"clean Fermi energy, {carriers*1e14:.0e} cm^-2, degeneracy 4: "
      f"{np.pi*D*carriers*1e3:.2f} meV")
print("done: every assertion held")
```

Running it gives:

```
mass = 0.5 m_e; D = 0.07620 eV nm^2
impurity density = 1.0e+13 cm^-2
impurity height = 0.5 eV; radius = 1.0 nm
Bessel zero j = 2.404826
Lifshitz energy E_L = 138.44 meV = 2.2181e-20 J
hard disc, radius 10 nm: matrix 4.4068 meV, formula 4.4068 meV
well shape: ground energy / round well of equal area (wall 100 meV)
  disc: 0.9973
  square: 1.0342
  ellipse: 1.1145
  rectangle: 1.3933
  two squares: 1.7220
occupied cell 4 nm: lowest 1.9322 meV, bound 0.2867 meV
occupied cell 8 nm: lowest 0.4105 meV, bound 0.0180 meV
localisation shift for b = 6 nm: 10.45 meV
levels below 50 meV: whole box 13, bound 46
-E ln N / E_L from the upper and lower bounds on N
  R = 1e+08 nm: 0.891367 to 1.000000
  R = 1e+12 nm: 0.989259 to 1.000000
  R = 1e+16 nm: 0.998930 to 1.000000
void radius nm; mean E1 meV; E1/hard disc; Poisson cost; cost/law
  5; 6.628; 0.376; 11.31; 0.541
  10; 2.571; 0.583; 38.01; 0.706
  20; 0.836; 0.759; 138.54; 0.836
  40; 0.238; 0.864; 528.10; 0.907
mesh 0.5 to 0.25 nm: void energy shift 0.33 %
sampled N (50 Dirichlet boxes, side 30 nm), cm^-2
  15 meV: 1.27e+11 +- 1.3e+10; void bound 1.1e+06
  20 meV: 3.53e+11 +- 1.9e+10; void bound 3.8e+07
  25 meV: 6.27e+11 +- 2.2e+10; void bound 2.1e+08
example E = 10 meV: R = 6.638 nm, E_L/E = 13.844
exp(-E_L/E) = 9.717e-07
rigorous lower bound on N = 6.215e+03 cm^-2
energy for one e-fold of the law = 0.722 meV
thermal energy: 4 K 0.345 meV, 300 K 25.85 meV
drain field 1 kV/cm: drop across void 1.33 meV
charge at 20 nm, permittivity 4: drop 13.4 meV
Coulomb charging scale of void = 54.2 meV
spin splitting 3 meV: upper/lower band in the law = 2.65e-03
non-parabolicity E/gap, gap 1.8 eV: 0.56 %
masses +10 % and -10 %: E_L changes by 0.50 %
clean Fermi energy, 1e+12 cm^-2, degeneracy 4: 2.39 meV
done: every assertion held
```
